# Counting Response Equations for Spin-Spin Couplings with Vertex Covers

## Three nuclei and one operator each

Take three nuclei A, B and C with one scalar moment $m_K$ each, and an electronic state with two real parameters $x=(x_1,x_2)$. To second order let the energy be

$$W(x)=\tfrac12 x^TMx+\sum_K m_K\,g_K^Tx ,\qquad M=\begin{pmatrix}2&1\\1&2\end{pmatrix},$$

with $g_A=(1,0)$, $g_B=(0,1)$, $g_C=(1,1)$. The matrix $M$ is the stiffness of the electrons, and $-g_K$ is the force that a unit moment at $K$ exerts on them. Setting the gradient to zero gives $Mx=-\sum_K m_Kg_K$. Inserting this solution,

$$W=-\tfrac12\sum_{KL}m_Km_L\,S_{KL},\qquad S_{KL}=g_K^TM^{-1}g_L .$$

For $K\ne L$ the product $m_Km_L$ occurs twice in the sum, so the coupling $\partial^2W/\partial m_K\partial m_L$ is $-S_{KL}$.

A response equation is $Mx_K=g_K$; the physical displacement is $-m_Kx_K$. Here $M^{-1}=\frac13\begin{pmatrix}2&-1\\-1&2\end{pmatrix}$, so

$$x_A=(\tfrac23,-\tfrac13),\qquad x_B=(-\tfrac13,\tfrac23).$$

Scalar products then give

$$S_{AB}=g_B^Tx_A=-\tfrac13,\quad S_{AC}=g_C^Tx_A=\tfrac13,\quad S_{BC}=g_C^Tx_B=\tfrac13 .$$

All three couplings are known after two equations. Solving for C as well gives $x_C=(\frac13,\frac13)$ and $g_A^Tx_C=\frac13$, which repeats $S_{AC}$, because $M$ is symmetric.

If only AB and AC are wanted, solving for A suffices. Draw the nuclei as vertices and the wanted couplings as edges: every edge needs at least one solved endpoint. A set of vertices that touches every edge is a vertex cover, and the size of the smallest one is called $\tau$. The triangle has $\tau=2$, and the pair of edges AB, AC has $\tau=1$.

## Nine operators per nucleus

Real nuclei have vector moments $\mathbf m_K$, and these act on the electrons in several ways. I use Hartree atomic units, moments in units of $e\hbar/m_e$, electron $g$-factor 2, and $\mathbf r_K$ for the electron position relative to nucleus $K$. The interaction energy of a pair is $\mathbf m_K\cdot\mathbf K_{KL}\cdot\mathbf m_L$. The direct dipole interaction between the nuclei is not part of $\mathbf K_{KL}$.

The vector potential of one nucleus is

$$\mathbf A_K=\alpha^2\frac{\mathbf m_K\times\mathbf r_K}{r_K^3}=\alpha^2\,\nabla\times\frac{\mathbf m_K}{r_K}.$$

The electron Hamiltonian contains $\frac12(\mathbf p+\mathbf A)^2+\mathbf s\cdot\mathbf B$, with $\mathbf A=\sum_K\mathbf A_K$ and $\mathbf B=\nabla\times\mathbf A$.

**Orbital part.** Since $\nabla\cdot\mathbf A=0$, the linear term is $\mathbf A\cdot\mathbf p$, and

$$\mathbf A_K\cdot\mathbf p=\alpha^2\,\mathbf m_K\cdot\frac{\mathbf r_K\times\mathbf p}{r_K^3}.$$

These are three operators. With $\mathbf p=-i\nabla$ they equal $-i\Lambda^K_a$, where $\Lambda^K_a=(\mathbf r_K\times\nabla)_a/r_K^3$ has a real antisymmetric matrix in a real basis.

**Spin part.** The identity $\nabla\times\nabla\times\mathbf v=\nabla(\nabla\cdot\mathbf v)-\nabla^2\mathbf v$ and $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$ give

$$B_a=\alpha^2\sum_b\Big[\partial_a\partial_b\frac1{r_K}+4\pi\delta_{ab}\,\delta(\mathbf r_K)\Big]m_{K,b}.$$

The second derivative has a regular part and a point part. The regular part, $T_{ab}=(3r_ar_b-\delta_{ab}r^2)/r^5$, is traceless. The point part must be isotropic and carry the whole trace $-4\pi\delta$, so it is $-\frac{4\pi}{3}\delta_{ab}\delta(\mathbf r_K)$. Since $4\pi-\frac{4\pi}3=\frac{8\pi}3$,

$$\mathbf s\cdot\mathbf B_K=\alpha^2\sum_{ac}m_{K,a}F^K_{ac}s_c,\qquad F^K_{ac}=\tfrac{8\pi}{3}\delta(\mathbf r_K)\,\delta_{ac}+T^K_{ac}.$$

The first term is the Fermi contact operator and the second is the spin-dipole operator. A symmetric $3\times3$ array has six components, and the condition $T_{xx}+T_{yy}+T_{zz}=0$ leaves five. Solving for all six Cartesian components would include one redundant equation. A rank test on the operator matrices at a hydrogen nucleus of SiH4 gives 1, 3 and 5 for contact, orbital and spin-dipole, and 6 for contact and spin-dipole together.

**Quadratic part.** The term $\frac12\mathbf A^2$ contains $\mathbf A_K\cdot\mathbf A_L$ once for each pair. It is already bilinear in the moments, so its contribution is an expectation value in the unperturbed state and needs no response equation. From

$$(\mathbf m_K\times\mathbf r_K)\cdot(\mathbf m_L\times\mathbf r_L)=(\mathbf m_K\cdot\mathbf m_L)(\mathbf r_K\cdot\mathbf r_L)-(\mathbf m_K\cdot\mathbf r_L)(\mathbf r_K\cdot\mathbf m_L),$$

one third of the trace is $\frac{3-1}{3}=\frac23$ times $\mathbf r_K\cdot\mathbf r_L$. The isotropic diamagnetic term is therefore $\frac23\alpha^4\langle\mathbf r_K\cdot\mathbf r_L/(r_K^3r_L^3)\rangle$.

**Why spin adds no further equations.** The operator $F_{ac}s_c$ carries a spin label $c$. A closed-shell singlet is unchanged by spin rotations, so a perturbation $Vs_c$ produces a first-order density of the form $D'\sigma_c$, with the same spatial matrix $D'$ for $c=x,y,z$. One spatial equation serves all three. Contraction with $s_b$ involves $\mathrm{Tr}\,\sigma_b\sigma_c=2\delta_{bc}$, so different spin directions do not mix. Contraction with a spin-free operator involves $\mathrm{Tr}\,\sigma_c=0$, so spin and orbital operators do not mix either. This argument fails for open shells and when spin-orbit coupling is included.

The count per nucleus is thus $1+3+5=9$.

## The two response matrices

Take restricted Hartree–Fock with real orbitals, occupied $i,j$ and virtual $a,b$, and integrals $(pq|rs)$ in charge-cloud order. A perturbation $h^\sigma$ changes occupied orbital $i$ of spin $\sigma$ by $\sum_a u^\sigma_{ai}\phi_a$. To first order, the perturbed Fock operator must have no virtual–occupied element:

$$(\varepsilon_a-\varepsilon_i)u^\sigma_{ai}+h^\sigma_{ai}+\delta V^\sigma_{ai}=0 .$$

Here $\delta V^\sigma$ is the Coulomb potential of the total density change minus the exchange potential of the change with spin $\sigma$, which is $\sum_{bj}(u_{bj}\phi_b\phi_j^*+u_{bj}^*\phi_j\phi_b^*)$.

*Spin-dependent, real.* For $Vs_z$ we have $h^{\alpha}=V/2$ and $h^\beta=-V/2$, hence $u^\beta=-u^\alpha$. The total density does not change and the Coulomb term vanishes. Exchange gives $-\sum_{bj}[(ij|ab)+(ib|ja)]u_{bj}$. So $M_tu^\alpha=-V/2$ with

$$(M_t)_{ia,jb}=(\varepsilon_a-\varepsilon_i)\delta_{ij}\delta_{ab}-(ij|ab)-(ib|ja).$$

*Spin-free, imaginary.* For $h=-i\Lambda$ put $u=iv$ with real $v$. The density change is antisymmetric, so its Coulomb potential vanishes. Because $u^*=-iv$, the second exchange term changes sign. Dividing by $i$ leaves $M_-v=\Lambda$ with

$$(M_-)_{ia,jb}=(\varepsilon_a-\varepsilon_i)\delta_{ij}\delta_{ab}-(ij|ab)+(ib|ja).$$

The energy is variational and the basis does not depend on the moments, so $\partial E/\partial m_L$ is the expectation value of the operator at $L$. Its first-order change is $\sum_\sigma\sum_{ai}(u_{ai}h^L_{ia}+u^*_{ai}h^L_{ai})$.

- In the spin case each spin contributes $2\cdot u^\alpha\cdot V^L/2$. The sum is $2u^\alpha\cdot V^L=-V^L\cdot M_t^{-1}V^K$.
- In the orbital case $h^L_{ia}=-i\Lambda^L_{ia}=+i\Lambda^L_{ai}$. Both products equal $-v_{ai}\Lambda^L_{ai}$, and two spins give $-4\Lambda^L\cdot M_-^{-1}\Lambda^K$.

The response part of the coupling tensor is therefore

$$K^{\rm resp}_{ab}=-\alpha^4\Big[4\,\Lambda^K_a\cdot M_-^{-1}\Lambda^L_b+\sum_cF^K_{ac}\cdot M_t^{-1}F^L_{bc}\Big].$$

This formula was tested against finite-field, two-component Hartree–Fock on SiH4 in the 6-31G basis. The largest deviation was $3\times10^{-6}$ of the largest tensor element.

For the isotropic part, expand $T_{ac}=\sum_{m=1}^5T_mE^m_{ac}$ in symmetric traceless matrices with $\mathrm{Tr}\,E^mE^n=\delta_{mn}$, and write $f=\frac{8\pi}3\delta(\mathbf r)$. In $\sum_{ac}F^K_{ac}\cdot M_t^{-1}F^L_{ac}$ the contact–contact term appears three times. The cross terms are proportional to $\mathrm{Tr}\,E^m=0$. Division by 3 gives

$$K^{\rm resp}_{\rm iso}=-\alpha^4\Big[f^K\!\cdot M_t^{-1}f^L+\tfrac13\sum_mT^K_m\!\cdot M_t^{-1}T^L_m+\tfrac43\sum_a\Lambda^K_a\!\cdot M_-^{-1}\Lambda^L_a\Big].$$

Contact–dipole products drop out of the isotropic coupling but can contribute to the anisotropic tensor.

## The general count

Let $G$ be the graph of wanted couplings. The claim is that $9\tau(G)$ equations are necessary and sufficient for their response parts, under these conditions:

- each equation has one of the named operators as its right-hand side;
- the information used is the set of scalar products of its solution with all operators;
- the right-hand sides of all operators that share a response matrix are linearly independent vectors;
- no relation, from symmetry or otherwise, is assumed between different couplings or between the products within one coupling.

*Sufficient.* Solve the nine equations of every nucleus in a minimum cover. Each wanted pair has a solved endpoint. Its nine solutions, contracted with the operators of the other nucleus, give every term in the tensor. The matrices $M_t$ and $M_-$ are symmetric, so it does not matter which endpoint was solved.

*Necessary.* The isotropic coupling contains nine products, each joining an operator at $K$ to the same operator at $L$. With operators as vertices, the wanted products form nine separate copies of $G$. If neither operator of a product has been solved for, that product is free to vary while all known numbers stay fixed, as shown in the next section, and so is the coupling that contains it. Each copy must therefore be covered, at a cost of at least $\tau(G)$. The full tensor needs these products and more, so it cannot cost less; the construction above shows that it does not cost more.

Three cases show the range.

- **All pairs of $N$ nuclei.** Two nuclei outside the cover would be joined by an uncovered edge, so at most one can be left out. Hence $\tau=N-1$, and the count is $9(N-1)$. The saving over $9N$ is the fraction $1/N$, which is small in a large molecule.
- **One nucleus coupled to all others.** Here $\tau=1$, and nine equations suffice for any $N$.
- **Neighbours along an open chain.** The edges 1–2, 3–4, … share no vertex, so $\tau\ge\lfloor N/2\rfloor$. Every second nucleus, starting from the second, covers the chain with that number.

## Mixed right-hand sides

One could try to solve for combinations of operators and disentangle them afterwards. Consider $N$ operators of one kind with linearly independent right-hand sides, so that their products form a symmetric matrix $S$ on which no linear relation is imposed. Solving for $r$ independent combinations, the columns of $C$, yields the matrix $SC$.

Suppose $S+D$ is another symmetric matrix with the same data, so $DC=0$. Let the columns of $Q$ be an orthonormal basis of the complement of the span of $C$. Then $D=DQQ^T$, and by symmetry $D=QEQ^T$ with a symmetric $E$. Every symmetric $E$ is allowed, and a small enough $E$ also keeps a positive definite $S$ positive definite. With $q_K$ the $K$-th row of $Q$, written as a column,

$$D_{KL}=q_K^TEq_L .$$

If $q_K$ and $q_L$ are both nonzero, the choice $E=q_Kq_L^T+q_Lq_K^T$ gives $D_{KL}=|q_K|^2|q_L|^2+(q_K\cdot q_L)^2>0$, and the product is not determined. It is determined when $q_K=0$ or $q_L=0$. But $q_K=0$ means that the pure operator $K$ lies in the span of $C$. The operators with $q_K=0$ must therefore form a cover, and $r\ge\tau$.

For named solves, $Q$ consists of unit vectors of the unsolved operators. Each product between two of them can then be varied on its own, which is the fact used in the lower bound above.

Take three nuclei with linearly independent $g_A$, $g_B$, $g_C$, which requires at least three electronic parameters. Solving for $g_A+g_B$ and $g_B+g_C$ leaves $q\propto(1,-1,1)$. No entry vanishes, so the scalar products from these two equations fix none of the three couplings, whereas two pure ones fix all three. The opening example is special: it has only two parameters and $g_C=g_A+g_B$, so any two independent right-hand sides determine $M^{-1}$ and with it every coupling. For five nuclei, four pure solves fix 10 of 10 pairs, and four random mixtures fix 0 of 10.

The lemma concerns products that are wanted one by one. It does not exclude a mixture that yields just the sum of several products, as in a trace.

## Finding the cover

A minimum cover can be found by recursion.

1. Remove vertices without edges, and treat disconnected parts separately.
2. Pick a vertex $v$ with the most edges.
3. Compute the best cover that contains $v$, and the best one that contains all neighbours of $v$. Keep the smaller.

Step 3 misses nothing: if $v$ is left out, each of its edges must be covered at the other end. The worst-case effort grows exponentially with the size of the graph. For large graphs a bound is available. Collect edges that share no vertex until no more can be added, and let there be $m$ of them. Each needs its own cover vertex, so $\tau\ge m$. Their $2m$ endpoints already form a cover, since an untouched edge could have been added, so $\tau\le2m$. The recursion was tested against exhaustive search on random graphs of up to nine vertices.

## Silane

SiH4 has five nuclei, treated here as all magnetic. I take a regular tetrahedron with a chosen bond length of 1.48 Å, restricted Hartree–Fock and the uncontracted cc-pVDZ basis. Each response equation has 540 unknowns. The lowest eigenvalues of $M_t$ and $M_-$ are 0.25 and 0.37 hartree, so both matrices are positive definite and the solutions are unique. Were the lowest eigenvalue of $M_t$ to approach zero, the response to every contact or spin-dipole operator with a component along that mode would diverge, and restricted Hartree–Fock would be unusable for the couplings that mode enters. Symmetry can exclude an operator: a totally symmetric mode, for instance, is not reached by the spin-dipole operators at Si.

Perturbing every nucleus takes $9\times5=45$ equations. The covers give:

- all ten couplings: $9\times4=36$;
- the six H–H couplings: $9\times3=27$;
- the four Si–H couplings: $9\times1=9$, with Si perturbed.

Tetrahedral symmetry makes all isotropic Si–H couplings equal, and likewise all isotropic H–H couplings, so one representative of each suffices for the isotropic values. The choice matters. Si–H$_1$ with H$_2$–H$_3$ needs two nuclei, while Si–H$_1$ with H$_1$–H$_2$ needs H$_1$ alone. Nine equations then yield every isotropic coupling in the molecule.

In units of $10^{19}\ \mathrm{T^2/J}$, the contact, spin-dipole, orbital and diamagnetic parts add up to

$$K_{\rm SiH}=87.71-0.02-0.22+0.01\approx87.5,$$
$$K_{\rm HH}=-0.173+0.006+0.098-0.196=-0.265 .$$

The Si–H coupling is almost wholly a contact coupling. In the H–H coupling the diamagnetic part is the largest in magnitude and the contact part is close behind. The orbital part cancels half of the diamagnetic one. Leaving out the non-contact terms would thus change $K_{\rm SiH}$ by about 0.3% and $K_{\rm HH}$ by about a third.

With $\mathbf m=\gamma\hbar\mathbf I$ and energy $hJ\,\mathbf I_K\cdot\mathbf I_L$, the conversion is $J=\gamma_K\gamma_L\hbar^2K/h$, which gives $J_{\rm HH}\approx-3.2$ Hz. These are values of the stated model. Electron correlation, relativity, vibration and the remaining basis-set error are left out, and the small H–H value, a sum of terms of both signs, should not be taken as a prediction of experiment.

## Fewest equations is not always least work

Iterative solvers stop early. Let $\tilde x_K=x_K+d_K$ be an unfinished solution. The one-sided value $g_L^T\tilde x_K$ has the error $g_L^Td_K$, linear in $d_K$. If both endpoints have been solved approximately, one can use

$$\tilde S=g_L^T\tilde x_K+g_K^T\tilde x_L-\tilde x_L^TM\tilde x_K .$$

Insert $g_K=Mx_K$ and $g_L=Mx_L$. The terms linear in $d_K$ and $d_L$ cancel, leaving $\tilde S=S_{KL}-d_L^TMd_K$, whose error is a product of two small quantities.

This gain has a price that can be stated for the iteration $x\leftarrow x+P(g-Mx)$ with symmetric $P$, started from zero. The error is multiplied by $I-PM$ in each step, so $d_k=-(I-PM)^kx$. Since $(I-MP)M=M(I-PM)$,

$$-d_{L,k}^TMd_{K,k}=-x_L^TM(I-PM)^{2k}x_K=g_L^Td_{K,2k}.$$

Thus $k$ steps at both ends give the same value as $2k$ steps at one end. For the Si–H contact term with $P_{ia,ia}=1/(\varepsilon_a-\varepsilon_i)$, five steps at one end leave an error of −20% of the converged term. Ten steps at one end leave −3.3%, and so do five at each end.

For a single pair the two routes take equal numbers of steps. For a graph that touches $n$ nuclei, at equal error, the two-sided route takes $9nk$ steps and the cover takes $9\tau\cdot2k$, not counting the final products with $M$. The cover is ahead when $2\tau<n$. For the four Si–H couplings that means $18k$ steps against $45k$. For all ten couplings it is $72k$ against $45k$, and the two-sided route needs fewer steps although it has more equations. This comparison holds for the stationary iteration above; other solvers need their own. When the equations are converged tightly in any case, or $M$ is factorized once, the error argument loses its force and, under the conditions of the general count, the cover gives the smallest number of right-hand sides. Symmetry can lower that number further.

The full set of computed values is in the numerical output below.

## Computed values

```
SiH4 bond length: 1.48 angstrom
basis functions (uncontracted cc-pVDZ): 69
unknowns per response equation: 540
RHF energy: -291.244016 hartree
lowest eigenvalue, triplet matrix: 0.2511 hartree
lowest eigenvalue, imaginary matrix: 0.3730 hartree
independent operators at H: FC 1, PSO 3, SD 5, FC+SD 6
equations if all 5 nuclei are perturbed: 45
all ten couplings: cover 4 nuclei, 36 equations
four Si-H: cover 1 nuclei, 9 equations
six H-H: cover 3 nuclei, 27 equations
one Si-H and one H-H representative: cover from 1 to 2 nuclei
equations with one H perturbed: 9
pairs fixed by 4 named solves: 10 of 10
pairs fixed by 4 random mixtures: 0 of 10
largest relative K-L exchange mismatch: 4.6e-14
finite-field tensor, relative mismatch (6-31G): 3.1e-06
K(Si-H) FC: 87.7124 1e19 T^2/J
K(Si-H) SD: -0.0196 1e19 T^2/J
K(Si-H) PSO: -0.2187 1e19 T^2/J
K(Si-H) DSO: 0.0119 1e19 T^2/J
K(Si-H) total: 87.4861 1e19 T^2/J
K(H-H) FC: -0.1726 1e19 T^2/J
K(H-H) SD: 0.0061 1e19 T^2/J
K(H-H) PSO: 0.0976 1e19 T^2/J
K(H-H) DSO: -0.1960 1e19 T^2/J
K(H-H) total: -0.2648 1e19 T^2/J
J(H-H) total: -3.181 Hz
relative errors of the Si-H contact term, unfinished iterations:
  one side, 5 steps: -2.009e-01
  one side, 10 steps: -3.326e-02
  both sides, 5 steps each: -3.326e-02
```
